# Why orbital-optimized MP2 is unbounded below, and which regularizers cure it

An orbital optimization of the MP2 energy can return a number hundreds of hartree below any physical energy, or slide away from a symmetric Hartree–Fock solution without finding a minimum. For CO in a minimal basis, one rotation of the highest occupied orbital takes the energy from \(-111.35\) to \(-299.4\) hartree (\(E_h\)), and the energy falls without limit as the rotation approaches a critical angle. The cause is the functional: the orbitals fix the denominators, and whenever some rotation closes the orbital gap, a denominator vanishes while its numerator does not. A converged orbital-optimized MP2 (OOMP2) solution is then at best a local minimum of a function whose infimum is \(-\infty\).

### The functional

Take real orthonormal orbitals in a finite basis and a closed-shell determinant \(\Phi\) that need not be the Hartree–Fock one. Build the Fock matrix from the density of \(\Phi\) and diagonalize its occupied and virtual blocks separately (semicanonical orbitals, energies \(\varepsilon_i,\varepsilon_a\)). The occupied–virtual block is left out of \(H_0\) and no singles are included. In spin orbitals,
\[
E=E_{\rm ref}-\sum_{i<j,\;a<b}|\langle ij\|ab\rangle|^2\,f(\Delta_{ij}^{ab}),\qquad \Delta_{ij}^{ab}=\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j ,
\]
with \(E_{\rm ref}=\langle\Phi|H|\Phi\rangle\). OOMP2 has \(f=1/\Delta\), the level shift has \(f=1/(\Delta+\delta)\) with \(\delta\) added to the pair denominator, and κ damping has \(f=(1-e^{-\kappa\Delta})^2/\Delta\).

The weight \(1/\Delta\) comes from the Hylleraas functional \(J=2\langle\Psi_1|H|\Phi\rangle+\langle\Psi_1|H_0-E_0|\Psi_1\rangle\). For \(\Psi_1=\tau\,\Phi_{ij}^{ab}\) and coupling \(K=\langle\Phi_{ij}^{ab}|H|\Phi\rangle\),
\[
J(\tau)=2K\tau+\Delta\tau^2=\Delta\left(\tau+\frac K\Delta\right)^2-\frac{K^2}{\Delta}.
\]
For \(\Delta>0\) the stationary point \(\tau=-K/\Delta\) is a minimum of value \(-K^2/\Delta\). For \(\Delta=0\) the function is linear in \(\tau\), and for \(\Delta<0\) the stationary point is a maximum, so \(J\) has no lower bound in \(\tau\). Adding a penalty \(\delta\tau^2\) replaces \(\Delta\) by \(\Delta+\delta\), which is the level shift.

### When the infimum is minus infinity

Let \(\Delta_{\rm low}=2(\varepsilon_{\rm L}-\varepsilon_{\rm H})\) be the smallest denominator of a determinant, with H the highest occupied and L the lowest virtual orbital. Suppose one determinant has \(\Delta_{\rm low}>0\) and another has \(\Delta_{\rm low}\le0\). Then \(\inf E=-\infty\) for \(f=1/\Delta\).

Occupied subspaces of fixed dimension form a connected, compact set, so a continuous path joins the two determinants. The Fock blocks depend continuously on the density and their eigenvalues continuously on the blocks, so \(\Delta_{\rm low}\) has a first zero on the path. Before it every denominator is positive, every term lowers the energy, and keeping the single term \({\rm H}\alpha\,{\rm H}\beta\to{\rm L}\alpha\,{\rm L}\beta\), whose integral is \(({\rm HL}|{\rm HL})\), gives
\[
E\le E_{\rm ref}-\frac{({\rm HL}|{\rm HL})^2}{\Delta_{\rm low}} .
\]
\(E_{\rm ref}\) is continuous on a compact set and hence bounded. The integral is the Coulomb self-energy of \(\rho=\phi_{\rm H}\phi_{\rm L}\), equal to \(\int d^3k\,(2\pi)^{-3}\,4\pi|\tilde\rho(\mathbf k)|^2/k^2\), which is positive unless \(\rho\equiv0\). In a Gaussian basis the orbitals are analytic, and a product of two nonzero analytic functions does not vanish identically. On the compact set of orthonormal pairs the integral therefore has a positive minimum, and the right-hand side tends to \(-\infty\) as \(\Delta_{\rm low}\to0^+\).

If the path is a rotation by \(\theta\) and the crossing at \(\theta^*\) has nonzero slope, then \(\Delta_{\rm low}\approx|d\Delta/d\theta|\,\eta\) with \(\eta=\theta^*-\theta\), and to leading order
\[
E\approx-\frac R\eta,\qquad R=\frac{N}{|d\Delta/d\theta|},
\]
where \(N\) is the sum of the numerators whose denominators vanish at \(\theta^*\) with that slope. The premise is a condition on the Hamiltonian and basis, and case C below violates it.

### Two electrons in two orbitals

Take orthonormal site orbitals \(A,B\) with \(h_{AB}=-t\), \(h_{AA}=h_{BB}=0\), \((AA|AA)=(BB|BB)=U\), \((AA|BB)=V\), \((AB|AB)=X>0\), and \((AA|AB)=(BB|AB)=0\). With \(g,u=(A\pm B)/\sqrt2\), the occupied and virtual orbitals are \(i=g\cos\theta+u\sin\theta\) and \(a=-g\sin\theta+u\cos\theta\). A rotation moves charge onto one site: \(\theta=0\) is the symmetric restricted Hartree–Fock (RHF) solution, and \(\theta=\pi/4\) puts both electrons on \(A\).

Write \(i=c_AA+c_BB\) with \(c_{A,B}=(\cos\theta\pm\sin\theta)/\sqrt2\); then \(a=c_BA-c_AB\). With \(x=\cos2\theta\) and \(s=\sin2\theta\), \(c_A^2=(1+s)/2\), \(c_B^2=(1-s)/2\) and \(c_Ac_B=x/2\). In terms of the densities \(P=(AA+BB)/2\), \(M=(AA-BB)/2\), \(O=AB\),
\[
ii=P+sM+xO,\qquad aa=P-sM-xO,\qquad ia=xM-sO .
\]
The three densities do not interact with one another, and \((P|P)=(U+V)/2\), \((M|M)=(U-V)/2\equiv K_0\), \((O|O)=X\). Set \(b=K_0-X\), assumed positive, and use \(s^2=1-x^2\):
\[
(ii|ii)=\tfrac{U+V}2+s^2K_0+x^2X=U-bx^2,\qquad (ii|aa)=\tfrac{U+V}2-s^2K_0-x^2X=V+bx^2,
\]
\[
K\equiv(ia|ia)=x^2K_0+s^2X=X+bx^2 .
\]
The one-electron elements are \(h_{ii}=-2tc_Ac_B=-tx\) and \(h_{aa}=+tx\). The Fock energies are \(\varepsilon_i=h_{ii}+(ii|ii)=-tx+U-bx^2\) and \(\varepsilon_a=h_{aa}+2(ii|aa)-K=tx+2V-X+bx^2\). Hence
\[
E_{\rm ref}=U-2tx-bx^2,\qquad \Delta=2\,(2V-U-X+2tx+2bx^2),\qquad E=E_{\rm ref}-K^2f(\Delta).
\]
At \(x=0\) the occupied level carries the on-site repulsion \(U\) while the empty level on the other site feels \(2V-X\), so the gap is inverted when \(U>2V-X\). The coupling obeys \(K\ge X>0\), so the numerator \(K^2\) never vanishes. For reference, \(gg\) and \(uu\) have diagonal energies \(U-b\mp2t\) and coupling \(K_0\), so full configuration interaction (FCI) within the model gives \(E_{\rm FCI}=(U+V)/2+X-\sqrt{4t^2+K_0^2}\), which is the lowest eigenvalue of the four-state Hamiltonian in cases A and B.

The gap is a convex parabola in \(x\in[-1,1]\) with vertex at \(x_0=-t/(2b)\). Inserting \(x_0\) gives \(2tx_0+2bx_0^2=-t^2/(2b)\); if the vertex lies outside the interval, the minimum is at \(x=-1\), where \(2b=U-V-2X\) simplifies the result. The minimum over all rotations is
\[
\Delta_{\min}=\begin{cases}2\,[\,2V-U-X-t^2/(2b)\,], & t\le2b,\\ 2\,(V-3X-2t), & t>2b.\end{cases}
\]
The condition \(\Delta+\delta=0\) reads \(2bx^2+2tx+c_0=0\) with \(c_0=2V-U-X+\delta/2\). The root met first on leaving \(x=1\) is the larger one, and \(d\Delta/d\theta=(4t+8bx)(-2\sin2\theta)\), so
\[
x^*=\frac{-t+\sqrt{t^2-2bc_0}}{2b},\qquad R=\frac{K(x^*)^2}{(8t+16bx^*)\sin2\theta^*}.
\]

Whether the RHF point is a minimum follows from \(x=1-2\theta^2+\dots\), which gives \(E'(0)=0\) and \(E''(0)=-4\,dE/dx|_{x=1}\). At \(x=1\), \(dE_{\rm ref}/dx=-2t-2b\), \(K=K_0\), \(dK/dx=2b\) and \(d\Delta/dx=4t+8b\), so
\[
E''(0)=4\left[2t+2b+4K_0b\,f+K_0^2f'\,(4t+8b)\right],\qquad \Delta(0)=2(V-3X+2t).
\]
The one term that can be negative for \(\Delta(0)>0\) is the last, the gain from shrinking the denominator, with \(f'=-1/\Delta^2\) in OOMP2. In the separated-site limit \(t,X\to0\), \(b=K_0\) and \(\Delta(0)=2V\), the bracket is \(2K_0(V^2+K_0V-K_0^2)/V^2\), and it is negative for \(K_0/V>(1+\sqrt5)/2\). Since \(V\) decays with distance while \(K_0\to U/2\), stretching the bond removes the minimum in this model.

### How large: three parameter sets

All parameters are round model values with \(U=1\,E_h\). The closed forms were checked against a general semicanonical evaluation, the residues against \(\eta\) times the pair energy at small \(\eta\), and the curvatures against finite differences; the values are in the numerical output below.

Case A has \(t=0.4\), \(V=0.4\), \(X=0.05\), so \(K_0=0.3\), \(b=0.25\), \(E_{\rm RHF}=1-0.8-0.25=-0.05\) and \(\Delta(0)=2(0.4-0.15+0.8)=2.1\). The pair energy is \(-0.09/2.1=-0.04286\), against an FCI correlation energy of \(-0.05440\), and \(E''(0)=5.48\,E_h/{\rm rad}^2\): an ordinary minimum. Yet \(\Delta_{\min}=2(-0.25-0.32)=-1.14\). The pole is at \(x^*=(-0.4+\sqrt{0.16+0.125})/0.5=0.26771\), \(\theta^*=0.64989\) rad, where \(K=0.05+0.25\,(0.26771)^2=0.06792\) and
\[
R=\frac{0.06792^2}{(3.2+1.0708)(0.9635)}=1.121\times10^{-3}\ E_h\,{\rm rad}.
\]
The minimum is separated from the pole by a barrier of \(0.762\,E_h\) (20.7 eV) at \(\theta=0.62535\). The well beyond is narrow because \(K^2\) is small and \(E_{\rm ref}(\theta^*)=0.76792\) is high: setting \(E_{\rm ref}(\theta^*)-R/\eta=E_{\rm FCI}=-0.10440\) gives \(\eta=1.121\times10^{-3}/0.87232=0.00129\) rad at leading order, against 0.00130 from the full function. At \(\eta=10^{-4}\) and \(10^{-6}\) the energy is \(-10.45\) and \(-1120\,E_h\). A descent started at RHF stays in the local minimum.

Case B, \(t=0.1\), \(V=0.1\), \(X=0.01\), mimics a stretched bond: \(K_0=0.45\), \(b=0.44\), \(\Delta(0)=0.54\). The pair energy \(-0.2025/0.54=-0.375\) exceeds the FCI correlation energy \(-0.29244\) by 28%, and
\[
E''(0)=4\left[1.08+\frac{0.792}{0.54}-\frac{0.2025\times3.92}{0.54^2}\right]=4\,[1.08+1.4667-2.7222]=-0.702 .
\]
RHF is a maximum along \(\theta\). On a 300-point grid the energy falls monotonically to the pole at \(\theta^*=0.27505\), where \(R=0.0306\,E_h\,{\rm rad}\) is 27 times that of case A. An optimizer that is allowed to break the \(g/u\) symmetry has no barrier to stop it.

Case C, \(t=0.1\), \(V=0.8\), \(X=0.01\), has \(\Delta_{\min}=+1.069\). No rotation closes the gap, and the lowest energy on the grid, \(0.70485\,E_h\), is at \(\theta=0\). Unboundedness is conditional.

### The level shift moves the pole

Wherever \(\Delta\ge0\), \(1/(\Delta+\delta)\le1/\delta\), so the pair energy is no lower than \(-K^2/\delta\) and the point \(\Delta=0\) is regular. The slope \(f'=-1/(\Delta+\delta)^2\) is also weaker: in case B, \(\delta=0.3\) turns the curvature from \(-0.70\) to \(+3.59\) and recovers \(0.24107/0.29244=82\%\) of the FCI correlation energy. As a local repair the shift works.

The argument for unboundedness, however, applies unchanged to \(\Delta+\delta\). If \(\delta\le-\Delta_{\min}\), the shifted denominator vanishes somewhere and the infimum is still \(-\infty\). With \(\delta=0.3\) the pole moves from 0.64989 to 0.72701 rad in A and from 0.27505 to 0.35389 rad in B. For \(\delta>-\Delta_{\min}\) the weight is continuous on the whole compact set and the energy is bounded. The value \(\delta=2\) exceeds both 1.14 and 1.643, and the grid minimum then lies at \(\theta=0\), but the pair energy in A falls to \(-0.09/4.1=-0.02195\), 40% of the FCI correlation energy where MP2 gave 79%, and in B to 27%.

No fixed \(\delta\) survives the addition of arbitrarily tight functions. A normalized \(s\) Gaussian \(e^{-\alpha r^2}\) has kinetic energy \(3\alpha/2\); its nuclear attraction and self-repulsion scale as an inverse length, \(\sqrt\alpha\); its overlap with a fixed bounded orbital is \(\alpha^{3/4}\cdot\alpha^{-3/2}=\alpha^{-3/4}\). Occupying it in place of the HOMO gives \(\varepsilon_{\rm H}=3\alpha/2+O(\sqrt\alpha)\), while the vacated orbital keeps a bounded Fock expectation value that limits \(\varepsilon_{\rm L}\) from above, so \(\Delta_{\rm low}\approx-3\alpha\) at large \(\alpha\). The same construction shows that the premise of unboundedness holds once a basis with a positive RHF gap contains a tight enough function.

### κ damping removes it

With \(y=\kappa\Delta\), \(f=\kappa\,\varphi(y)\) and \(\varphi=(1-e^{-y})^2/y\). Since \(1-e^{-y}=y-y^2/2+\dots\), the numerator has a double zero, \(f\) is an entire function of \(\Delta\), and \(f\approx\kappa^2\Delta\) near closure: the pair term vanishes where OOMP2 diverges. For \(\Delta<0\) the numerator is positive and the denominator negative, so the term raises the energy by \(K^2(e^{\kappa|\Delta|}-1)^2/|\Delta|\). Inverted gaps are penalized but not excluded as local minima among closed-shell determinants: in case B with \(\kappa=1.5\,E_h^{-1}\) the damped energy has one at \(\theta=\pi/2\), where \(\Delta=-0.26\) and \(E=0.937\,E_h\), well above the lowest closed-shell value, at \(\theta=0\). For \(y>0\),
\[
\varphi'=\frac{(1-e^{-y})\,e^{-y}}{y^2}\,\bigl(1+2y-e^{y}\bigr).
\]
The function \(e^y-1-2y\) is convex, vanishes at zero and starts with slope \(-1\), so it has one positive root, \(y^*=1.25643\). There \(\varphi\) is maximal, with \(c=\varphi(y^*)=0.40726\), and for every determinant
\[
E\ \ge\ E_{\rm ref}-c\,\kappa\sum_{i<j,\;a<b}|\langle ij\|ab\rangle|^2 .
\]
In a finite basis the right-hand side is bounded. The energy is also continuous through degeneracies, because it equals a contraction of the integrals with \(f\) of the matrix of the amplitude equations, whose eigenvalues are the \(\Delta\); a minimum therefore exists. The bound does not relate \(E\) to the exact energy and was not shown to be uniform in the basis.

For \(\kappa=1.5\,E_h^{-1}\) the largest weight is \(0.611\,E_h^{-1}\), at \(\Delta=0.838\,E_h\). In A, \(E_{\rm ref}\ge-0.05\) and \(K\le0.3\) give the floor \(-0.05-0.6109\times0.09=-0.105\); the actual minimum is \(-0.08926\) at \(\theta=0\), where \(\kappa\Delta=3.15\) and the factor \((1-e^{-3.15})^2=0.916\) leaves \(-0.03926\), 72% of the FCI correlation energy. At \(\theta=\pi/2\), \(\Delta=-1.1\), and the wall adds \(0.09\,(e^{1.65}-1)^2/1.1=1.448\) to \(E_{\rm ref}=1.55\), for \(2.998\,E_h\). In B, \(\kappa\Delta(0)=0.81<y^*\) makes \(f'>0\), every term of \(E''(0)\) is positive, and the curvature is \(7.13\). The price is that \(-0.11557\) is 40% of the FCI correlation energy: damping reduces the small-gap pair to 31% of its second-order energy and does not describe it.

As \(\kappa\to\infty\), \(f\to1/\Delta\) at fixed \(\Delta>0\), so the curvature of B returns to \(-0.70\) and a well of depth about \(c\kappa K(x^*)^2\) forms just before \(\theta^*\). In A it overtakes the physical minimum when this depth exceeds \(0.768+0.093\), that is for \(\kappa\approx0.861/(0.407\times0.06792^2)\approx5\times10^2\,E_h^{-1}\), a leading-order estimate. Boundedness holds for any finite \(\kappa\), but where the gap can close, as in A and B, too large a \(\kappa\) moves the global minimum into this well.

### A molecule: CO

For CO at 1.13 Å in STO-3G with all electrons correlated, \(E_{\rm RHF}=-111.22475\) and \(E_{\rm MP2}=-111.35374\,E_h\). These are minimal-basis second-order numbers, far from the basis limit and without higher-order correlation. The RHF HOMO is rotated into the highest virtual orbital with all others fixed before semicanonicalization. \(\Delta_{\rm low}\) is \(1.518\,E_h\) at \(\theta=0\), first vanishes for \(\theta>0\) at \(\theta^*=0.84365\) rad and reaches \(-1.69\,E_h\) on the full cut \(-\pi/2\le\theta\le\pi/2\). At one angle on each side of the pole, the semicanonical sums agree with a direct solution of the amplitude equations in non-semicanonical orbitals, whose matrix has a negative eigenvalue on the far side.

A single term is singular. Both frontier orbitals are thus nondegenerate at closure, and because the rotation keeps axial symmetry and the basis has one virtual \(\sigma\) orbital besides the \(\pi^*\) pair, the gap is closed by that rotated \(\sigma\) orbital and not by the RHF-like \(\pi^*\) pair. The residue is \(9.8143\times10^{-4}/5.1824=1.894\times10^{-4}\,E_h\,{\rm rad}\). At \(\eta=10^{-6}\) the pole contributes \(-189.4\) and \(E_{\rm ref}=-111.225+1.406=-109.82\), which sum to \(-299.2\); the remainder of the \(-299.4\) is the nonsingular part. For \(\theta>0\) the barrier is \(1.30\,E_h\) (35 eV) above \(\theta=0\), and beyond the barrier the energy returns below its \(\theta=0\) value only within \(1.4\times10^{-4}\) rad of the pole. Here \(\theta=0\) is not stationary, since no symmetry forbids this rotation: the local minimum on the cut lies near 0.010 rad, about \(2\times10^{-4}\,E_h\) lower. This resembles case A, with a reservation: the opposite rotation also meets a pole, behind a slightly lower barrier, and other paths in the full rotation space may have lower ones still.

The shift \(\delta=0.3\) moves the pole at \(\theta^*\) to 0.90298 rad, and this cut alone requires \(\delta\) above about \(1.69\,E_h\). One added \(s\) function on oxygen with \(\alpha=10^2,10^4,10^6\) bohr\(^{-2}\) gives \(\Delta_{\rm low}=-1.9\times10^2\), \(-2.8\times10^4\), \(-3.0\times10^6\,E_h\), or 0.632, 0.925 and 0.992 of \(-3\alpha\). The last two deficits, 0.0747 and 0.0077, differ by the factor of about ten expected from \(\sqrt\alpha/\alpha\).

With \(\kappa=1.5\) the energy is \(-111.34079\) at \(\theta=0\), retaining \(0.11604/0.12899=90\%\) of the MP2 correlation energy, and passes continuously through \(-109.92170\) at \(\theta^*\). Its grid minimum lies one step from RHF, at 0.0087 rad and \(10^{-4}\,E_h\) lower. The damped pair energy stays within the bound at all 361 angles and reaches at most 0.874 of it.

### What to do

An OOMP2 result should be reported as a stationary point reached from stated starting orbitals, with its orbital Hessian examined, including symmetry-breaking rotations, since case B is stationary at RHF and unstable. The semicanonical \(\Delta_{\rm low}\) should be monitored at each iteration; an energy that diverges as \(-1/\Delta_{\rm low}\) identifies the pole, and step lengths should be limited so that a barrier like that of case A is not jumped. A level shift serves local optimization if it is large enough to make the orbital Hessian positive at the solution sought and if steps toward \(\Delta_{\rm low}+\delta\le0\) are rejected. Where the search is global, or bonds are stretched, κ damping gives a functional that has a minimum in the given basis; the sign of \(\Delta_{\rm low}\) at the solution should still be checked, because a local minimum can have an inverted gap. A solution in which an important pair has a positive \(\kappa\Delta\) near or below \(y^*\) keeps about half of that pair's weight \(1/\Delta\) or less, since \((1-e^{-y^*})^2=c\,y^*=0.51\); in case B this left the solution stable against the closed-shell rotation \(\theta\), but with 40% of the FCI correlation energy. Stability against \(\theta\) does not cover opposite rotations of the α and β orbitals, which must be tested separately: in case B with \(\kappa=1.5\), rotating α by \(+\theta\) and β by \(-\theta\) gives a curvature of \(-1.83\,E_h/{\rm rad}^2\), so that solution is a saddle point once spin polarization is allowed. A small \(\kappa\Delta\) measures what damping removes and does not by itself show that second order fails; where such a pair matters, the result should be compared with a method beyond second order.

## Computed results

```
delta small=0.3 Eh, big=2.0 Eh, kappa=1.5 1/Eh
y*=1.25643, c=0.40726, max f=0.61090 1/Eh at Delta=0.83762 Eh
[A] t=0.4 U=1.0 V=0.4 X=0.05 K0=0.300 b=0.250 Eh
A E_RHF=-0.05000 Delta(0)=2.10000 Delta_min=-1.14000 Eh
A E_FCI=-0.10440 Eh, E_corr=-0.05440 Eh
A MP2: E2(0)=-0.04286 Eh, E''(0)=5.4776 Eh/rad^2
A small: E2(0)=-0.03750 Eh, E''(0)=5.4750 Eh/rad^2
A big: E2(0)=-0.02195 Eh, E''(0)=5.4156 Eh/rad^2
A kappa: E2(0)=-0.03926 Eh, E''(0)=5.5302 Eh/rad^2
A MP2 pole: x*=0.26771 theta*=0.64989 rad K=0.06792 Eh R=1.1210e-03 Eh rad
A small pole: x*=0.11652 theta*=0.72701 rad K=0.05339 Eh R=7.8298e-04 Eh rad
A barrier=0.76184 Eh = 20.73 eV at theta=0.62535 rad
A E<E_FCI within 0.00130 rad of the pole
A E(theta*-1e-4)=-10.450 Eh, E(theta*-1e-6)=-1120.2 Eh
A global min at 0: E_big=-0.07195 E_kappa=-0.08926 Eh
A E_kappa(theta*)=0.76792 Eh, E_kappa(pi/2)=2.99807 Eh
[B] t=0.1 U=1.0 V=0.1 X=0.01 K0=0.450 b=0.440 Eh
B E_RHF=0.36000 Delta(0)=0.54000 Delta_min=-1.64273 Eh
B E_FCI=0.06756 Eh, E_corr=-0.29244 Eh
B MP2: E2(0)=-0.37500 Eh, E''(0)=-0.7022 Eh/rad^2
B small: E2(0)=-0.24107 Eh, E''(0)=3.5914 Eh/rad^2
B big: E2(0)=-0.07972 Eh, E''(0)=5.0751 Eh/rad^2
B kappa: E2(0)=-0.11557 Eh, E''(0)=7.1286 Eh/rad^2
B MP2 pole: x*=0.85247 theta*=0.27505 rad K=0.32975 Eh R=3.0582e-02 Eh rad
B small pole: x*=0.75981 theta*=0.35389 rad K=0.26402 Eh R=1.7436e-02 Eh rad
B downhill all the way to the pole; kappa*Delta(0)=0.8100
B E(theta*-1e-4)=-305.489 Eh, E(theta*-1e-6)=-30581.7 Eh
B global min at 0: E_big=0.28028 E_kappa=0.24443 Eh
B E_kappa(theta*)=0.50975 Eh, E_kappa(pi/2)=0.93720 Eh
[C] t=0.1 U=1.0 V=0.8 X=0.01 K0=0.100 b=0.090 Eh
C E_RHF=0.71000 Delta(0)=1.94000 Delta_min=1.06889 Eh
C no pole: global min E=0.70485 Eh at theta=0
[CO] STO-3G R=1.13 Angstrom, E_RHF=-111.22475 Eh, E_MP2(0)=-111.35374 Eh
CO Delta_min(0)=1.51793 Eh, lowest on the cut=-1.6858 Eh
CO theta*=0.84365 rad, pole terms=1, numerator=9.8143e-04 Eh^2
CO dDelta/dtheta=-5.1824 Eh/rad, R=1.8938e-04 Eh rad
CO E_ref(theta*)-E_RHF=1.4056 Eh
CO barrier=1.2981 Eh = 35.3 eV at theta=0.83271 rad
CO E<E_MP2(0) within 1.424e-04 rad of the pole
CO E(theta*-1e-6)=-299.4 Eh
CO small-shift pole at theta=0.90298 rad
CO E_kappa(0)=-111.34079 Eh, E_kappa(theta*)=-109.92170 Eh
CO kappa grid min at theta=0.0087 rad, E=-111.34089 Eh
CO largest fraction of the kappa bound used=0.874
CO + s(alpha=1e+02 bohr^-2): Delta_min=-1.8958e+02 Eh, ratio to -3 alpha=0.6319
CO + s(alpha=1e+04 bohr^-2): Delta_min=-2.7760e+04 Eh, ratio to -3 alpha=0.9253
CO + s(alpha=1e+06 bohr^-2): Delta_min=-2.9768e+06 Eh, ratio to -3 alpha=0.9923
```
